**Electron temperature behind an exponential field peak**

For a driving field $F_0e^{-|x|/L}$ with $L=\lambda$, the electron temperature rise $u=T-T_0$ peaks at $x=\lambda/2$ with height $e^{-1/2}(2q/5k)F_0\lambda$. Here $\lambda=5v\tau/3$ is the energy relaxation length, $v$ the electron speed, $\tau$ the energy relaxation time and $T_0$ the lattice temperature. The program integrates the power balance numerically and asserts the position and height of the peak, the area and centroid of the profile, and the formulas for unequal lengths and for cold injection at a finite distance. It also asserts the energy flux of a drifting Maxwellian by integration over velocities, and that the lag is present for drain speed ratios of 0.8 and 0.55 but absent for 0.45. For $\lambda=50$ nm and a peak field of 0.2 MV/cm, the output shows a maximum of about 3100 K at 25 nm. Separate estimates show that heat conduction shortens the lag to 18–20 nm, and a 15 nm field decay on the drain side shortens it to 9 nm.

## Program and output

```python
"""
Result under test: electrons drift towards +x through a driving field
F(x) = F0 exp(-|x|/L). Their temperature rise u = T - T0 obeys
    d(5/2 k T)/dx = q F - (3/2) k u / (v tau),
so the energy relaxation length is lam = (5/3) v tau. When L = lam, u peaks at
x = lam/2 with height exp(-1/2) * (2 q / 5 k) * F0 * lam.
Symbols: v mean electron speed, tau energy relaxation time, T0 lattice
temperature, k Boltzmann constant, q elementary charge.
Lengths are in nm and temperatures in K unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaincc

q, k, m0, hbar = const.e, const.k, const.m_e, const.hbar

# Rough typical values for a quarter-micron silicon n-channel transistor
speed = 1.0e5            # m/s
tau = 0.3e-12            # s
F0 = 2.0e7               # V/m
T0 = 300.0               # K
lam = 5 / 3 * speed * tau * 1e9
heat = 2 * q * F0 / (5 * k) * 1e-9      # K per nm at the field peak


def constant_speed(field):
    return speed


def solve_balance(L_up=lam, L_down=lam, v_up=constant_speed,
                  v_down=constant_speed, start=-10 * lam, stop=8 * lam):
    """Integrate the raw power balance; return peak position, peak rise, grids."""
    def slope_up(x, u):
        field = F0 * np.exp(x / L_up)
        return 1e-9 * (q * field - 1.5 * k * u / (v_up(field) * tau)) / (2.5 * k)

    def slope_down(x, u):
        field = F0 * np.exp(-x / L_down)
        return 1e-9 * (q * field - 1.5 * k * u / (v_down(field) * tau)) / (2.5 * k)

    options = dict(method="LSODA", rtol=1e-9, atol=1e-8, max_step=5.0,
                   dense_output=True)
    up = solve_ivp(slope_up, (start, 0.0), [0.0], **options)
    assert up.success
    down = solve_ivp(slope_down, (0.0, stop), [up.y[0, -1]], **options)
    assert down.success
    x_up = np.linspace(start, 0.0, 8001)
    x_down = np.linspace(0.0, stop, 8001)
    u_up, u_down = up.sol(x_up)[0], down.sol(x_down)[0]
    assert u_up.max() <= u_up[-1] * (1 + 1e-7)   # no earlier maximum upstream
    i = int(np.argmax(u_down))
    if i == 0:
        peak = 0.0
    else:
        peak = brentq(lambda x: slope_down(x, down.sol(x)[0]),
                      x_down[i - 1], x_down[i + 1])
    return peak, float(down.sol(peak)[0]), (x_up, u_up, x_down, u_down)


def rise_formula(x):
    if x <= 0:
        return heat * lam / 2 * np.exp(x / lam)
    return heat * (lam / 2 + x) * np.exp(-x / lam)


def unequal_formula(L, relax):
    return relax * L / (L - relax) * np.log(2 * L / (L + relax))


# Energy flux of a drifting Maxwellian, in units m = kT = 1
drift = 0.3
flux = dblquad(lambda p, vx: vx * 0.5 * (vx**2 + p**2) * p
               * np.exp(-0.5 * ((vx - drift)**2 + p**2)) / np.sqrt(2 * np.pi),
               -9, 9, 0, 9)[0]
assert abs(flux - drift * (2.5 + drift**2 / 2)) < 1e-6

# Main result: direct integration against the closed form
x_peak, u_peak, grids = solve_balance(start=-15 * lam, stop=20 * lam)
assert abs(x_peak - lam / 2) < 5e-3
assert abs(u_peak / (heat * lam * np.exp(-0.5)) - 1) < 1e-5
T_peak = T0 + u_peak
local_at_peak = heat * lam * np.exp(-x_peak / lam)
assert abs(u_peak / local_at_peak - 1) < 1e-4

# Profile: causal integral by quadrature against the closed form
table_x = [-2 * lam, -lam, 0.0, lam / 2, lam, 2 * lam, 3 * lam]
table_u = []
for x in table_x:
    def integrand(s):
        return heat * np.exp(-abs(s) / lam - (x - s) / lam)
    value = quad(integrand, -20 * lam, min(x, 0.0), epsabs=1e-8)[0]
    if x > 0:
        value += quad(integrand, 0.0, x, epsabs=1e-8)[0]
    assert abs(value / rise_formula(x) - 1) < 1e-7
    table_u.append(value)

# Area and centroid of the numerical temperature profile
x_all = np.concatenate([grids[0], grids[2][1:]])
u_all = np.concatenate([grids[1], grids[3][1:]])
area = trapezoid(u_all, x_all)
centroid = trapezoid(x_all * u_all, x_all) / area
assert abs(area / (2 * heat * lam**2) - 1) < 1e-4
assert abs(centroid / lam - 1) < 1e-3

# Unequal decay and relaxation lengths
unequal = []
for L in (0.6 * lam, 0.8 * lam, 1.2 * lam, 1.6 * lam):
    position, rise, _ = solve_balance(L_up=L, L_down=L, start=-12 * L)
    assert abs(position - unequal_formula(L, lam)) < 5e-3
    unequal.append((L, position, T0 + rise))

# Cold injection at a finite distance upstream
injection = []
for distance in (lam, 3 * lam):
    position = solve_balance(start=-distance)[0]
    assert abs(position - lam / 2 * (1 + np.exp(-2 * distance / lam))) < 5e-3
    injection.append((distance, position))

# Slower electrons beyond the field peak: the shift dies at half speed
slowed = []
for ratio in (0.8, 0.55, 0.45):
    position, rise, _ = solve_balance(v_down=lambda f, r=ratio: r * speed)
    assert (position > 0) == (ratio > 0.5)
    slowed.append((ratio, position, T0 + rise))

# Shorter field decay on the drain side only
L_drain = 15.0
x_short, u_short, _ = solve_balance(L_down=L_drain)

# Speed that follows the local field, with a rough low-field mobility
mobility = 400e-4        # m^2/Vs
F_sat = speed / mobility


def local_speed(field):
    return speed * field / (field + F_sat)


x_vary, u_vary, _ = solve_balance(v_up=local_speed, v_down=local_speed,
                                  start=-8 * lam, stop=6 * lam)


def conducted_peak(ell):
    """Peak of -ell u'' + u' + u/lam = heat exp(-|x|/lam), finite differences."""
    h = 0.1
    x = np.arange(-6000, 10001) * h
    bands = np.zeros((3, x.size))
    bands[0, 1:] = -ell / h**2 + 1 / (2 * h)
    bands[1, :] = 2 * ell / h**2 + 1 / lam
    bands[2, :-1] = -ell / h**2 - 1 / (2 * h)
    u = solve_banded((1, 1), bands, heat * np.exp(-np.abs(x) / lam))
    i = int(np.argmax(u))
    left, mid, right = u[i - 1:i + 2]
    position = x[i] + h * (left - right) / (2 * (left - 2 * mid + right))
    # Independent value at the same node from the two-sided response function
    root = np.sqrt(1 + 4 * ell / lam)
    a, b = (root - 1) / (2 * ell), (root + 1) / (2 * ell)

    def response(s):
        d = x[i] - s
        weight = np.exp(-a * d) if d > 0 else np.exp(b * d)
        return heat / root * np.exp(-abs(s) / lam) * weight
    cuts = sorted([-20 * lam, 0.0, float(x[i]), 20 * lam])
    check = sum(quad(response, lo, hi, limit=200)[0]
                for lo, hi in zip(cuts[:-1], cuts[1:]) if hi > lo)
    assert abs(check / mid - 1) < 1e-4
    return position, mid


# Conduction length from the mobility that a uniform field would give at T_peak
F_eff_peak = F0 * u_peak / (heat * lam)
ell_full = k * T_peak / (q * F_eff_peak) * 1e9
conduction = []
for factor in (1.0, 0.6):      # conductivity prefactor 5/2 or 3/2, over 5/2
    position, rise = conducted_peak(factor * ell_full)
    conduction.append((2.5 * factor, factor * ell_full, position, T0 + rise))

# Nonparabolic band: mean energy at T_peak relative to 3/2 kT
kT_eV = k * T_peak / q


def mean_energy_ratio(alpha):
    def states(e):
        return np.sqrt(e * (1 + alpha * kT_eV * e)) * (1 + 2 * alpha * kT_eV * e)
    top = quad(lambda e: e * states(e) * np.exp(-e), 0, 60)[0]
    return top / quad(lambda e: states(e) * np.exp(-e), 0, 60)[0] / 1.5


assert abs(mean_energy_ratio(0.0) - 1) < 1e-6
band_ratio = mean_energy_ratio(0.5)

# Drift energy for the transverse and longitudinal silicon masses
drift_meV = [0.5 * m * m0 * speed**2 / q * 1e3 for m in (0.19, 0.92)]

# Degeneracy for a rough current per width and channel depth
current_per_width, depth = 500.0, 10e-9      # A/m, m
density = current_per_width / (q * speed * depth)


def band_states(T):
    return 2 * (1.08 * m0 * k * T / (2 * np.pi * hbar**2))**1.5


# Impact ionization with rough coefficients, local and effective field
def pairs(field):
    rate = 7e7 * np.exp(-1.2e8 / np.maximum(field, 1e5))     # per metre
    return trapezoid(rate, x_all * 1e-9)


pairs_local = pairs(F0 * np.exp(-np.abs(x_all) / lam))
pairs_hot = pairs(F0 * u_all / (heat * lam))
assert pairs_hot < pairs_local

# Maxwellian fraction above a rough 3.1 eV oxide barrier
barrier = 3.1
over_barrier = gammaincc(1.5, barrier / kT_eV)
z_mb = barrier / kT_eV
direct = quad(lambda e: 2 / np.sqrt(np.pi) * np.sqrt(e) * np.exp(-e),
              z_mb, z_mb + 50)[0]
assert abs(direct / over_barrier - 1) < 1e-5

# Band-to-band tunnelling exponent: triangular barrier, gap 1.12 eV, mass 0.2
gap, m_tun = 1.12 * q, 0.2 * m0
width = gap / (q * F0)
tunnel = 2 * quad(lambda s: np.sqrt(2 * m_tun * max(gap - q * F0 * s * width, 0))
                  / hbar * width, 0, 1)[0]
assert abs(tunnel / (4 * np.sqrt(2 * m_tun) * gap**1.5
                     / (3 * q * hbar * F0)) - 1) < 1e-6

# Hot lattice: 400 K with speed lowered by a rough tenth, field unchanged
x_warm, u_warm, _ = solve_balance(v_up=lambda f: 0.9 * speed,
                                  v_down=lambda f: 0.9 * speed)
assert abs(x_warm - unequal_formula(lam, 0.9 * lam)) < 5e-3

print(f"Electron speed: {speed * 100:.2e} cm/s")
print(f"Energy relaxation time: {tau * 1e12:.2f} ps")
print(f"Peak field: {F0 / 1e8:.2f} MV/cm; lattice: {T0:.0f} K")
print(f"Relaxation length = field decay length: {lam:.2f} nm")
print(f"Voltage across whole field profile: {2 * F0 * lam * 1e-9:.2f} V")
print(f"Heating rate at field peak: {heat:.2f} K/nm")
print(f"Local-field rise at field peak: {heat * lam:.0f} K")
print(f"Temperature peak position (integrated): {x_peak:.3f} nm")
print(f"Peak rise: {u_peak:.0f} K; peak temperature: {T_peak:.0f} K")
print(f"Peak rise / largest local-field rise: {u_peak / (heat * lam):.4f}")
print(f"kT at peak: {kT_eV:.3f} eV; 3/2 kT: {1.5 * kT_eV:.3f} eV")
print(f"Centroid of temperature rise: {centroid:.2f} nm")
print("x (nm) | rise (K) | local-field rise (K)")
for x, u in zip(table_x, table_u):
    print(f"{x:7.1f} | {u:7.1f} | {heat * lam * np.exp(-abs(x) / lam):7.1f}")
print("Field decay length (nm) | peak position (nm) | peak T (K)")
for L, position, T in unequal:
    print(f"{L:6.1f} | {position:6.2f} | {T:6.0f}")
for distance, position in injection:
    print(f"Cold start {distance:.0f} nm upstream: peak at {position:.2f} nm")
for ratio, position, T in slowed:
    print(f"Drain speed ratio {ratio:.2f}: peak {position:.2f} nm, {T:.0f} K")
print(f"Drain-side decay {L_drain:.0f} nm: peak {x_short:.2f} nm, "
      f"{T0 + u_short:.0f} K")
print(f"Low-field mobility for speed test: {mobility * 1e4:.0f} cm2/Vs")
print(f"Field-dependent speed: peak {x_vary:.2f} nm, {T0 + u_vary:.0f} K")
for prefactor, ell, position, T in conduction:
    print(f"Heat conduction, prefactor {prefactor:.1f}, length {ell:.1f} nm: "
          f"peak {position:.2f} nm, {T:.0f} K")
print(f"Nonparabolic (0.5 /eV) mean energy / (3/2 kT): {band_ratio:.3f}")
print(f"Drift energy, masses 0.19 and 0.92: {drift_meV[0]:.1f}, "
      f"{drift_meV[1]:.1f} meV")
print(f"Density at 0.5 mA/um, 10 nm depth: {density * 1e-6:.2e} cm^-3")
print(f"Density / band states at lattice T: {density / band_states(T0):.3f}")
print(f"Density / band states at peak T: {density / band_states(T_peak):.4f}")
print(f"Ionizations per electron, local field: {pairs_local:.2e}")
print(f"Ionizations per electron, effective field: {pairs_hot:.2e}")
print(f"Maxwellian fraction above {barrier:.1f} eV: {over_barrier:.2e}")
print(f"Band-to-band tunnelling exponent: {tunnel:.0f}")
print(f"400 K lattice, speed x 0.9: peak {x_warm:.2f} nm, {400 + u_warm:.0f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Electron speed: 1.00e+07 cm/s
Energy relaxation time: 0.30 ps
Peak field: 0.20 MV/cm; lattice: 300 K
Relaxation length = field decay length: 50.00 nm
Voltage across whole field profile: 2.00 V
Heating rate at field peak: 92.84 K/nm
Local-field rise at field peak: 4642 K
Temperature peak position (integrated): 25.000 nm
Peak rise: 2815 K; peak temperature: 3115 K
Peak rise / largest local-field rise: 0.6065
kT at peak: 0.268 eV; 3/2 kT: 0.403 eV
Centroid of temperature rise: 50.00 nm
x (nm) | rise (K) | local-field rise (K)
 -100.0 |   314.1 |   628.2
  -50.0 |   853.8 |  1707.6
    0.0 |  2320.9 |  4641.8
   25.0 |  2815.4 |  2815.4
   50.0 |  2561.4 |  1707.6
  100.0 |  1570.5 |   628.2
  150.0 |   808.9 |   231.1
Field decay length (nm) | peak position (nm) | peak T (K)
  30.0 |  21.58 |   2561
  40.0 |  23.56 |   2876
  60.0 |  26.10 |   3304
  80.0 |  27.69 |   3584
Cold start 50 nm upstream: peak at 28.38 nm
Cold start 150 nm upstream: peak at 25.06 nm
Drain speed ratio 0.80: peak 17.92 nm, 2895 K
Drain speed ratio 0.55: peak 4.38 nm, 2639 K
Drain speed ratio 0.45: peak 0.00 nm, 2621 K
Drain-side decay 15 nm: peak 9.23 nm, 2809 K
Low-field mobility for speed test: 400 cm2/Vs
Field-dependent speed: peak 21.57 nm, 2829 K
Heat conduction, prefactor 2.5, length 22.1 nm: peak 17.94 nm, 2734 K
Heat conduction, prefactor 1.5, length 13.3 nm: peak 19.81 nm, 2864 K
Nonparabolic (0.5 /eV) mean energy / (3/2 kT): 1.260
Drift energy, masses 0.19 and 0.92: 5.4, 26.2 meV
Density at 0.5 mA/um, 10 nm depth: 3.12e+18 cm^-3
Density / band states at lattice T: 0.111
Density / band states at peak T: 0.0033
Ionizations per electron, local field: 2.52e-03
Ionizations per electron, effective field: 1.38e-04
Maxwellian fraction above 3.1 eV: 3.86e-05
Band-to-band tunnelling exponent: 181
400 K lattice, speed x 0.9: peak 23.08 nm, 3033 K
ALL CHECKS PASSED
```
